# Failure of Møller operators and Dollard's modified operators in Coulomb scattering: test program

```python
# Result under test (s-wave, H0 = p^2/2m, H = H0 + alpha/r, electron on proton, reduced mass m):
#  W(t)  = exp(iHt/hbar) exp(-iH0 t/hbar) is not Cauchy: |W(2t)phi-W(t)phi|^2 -> 2-2Re<exp(i eta ln2)>;
#  WD(t) = exp(iHt/hbar) exp(-iH0 t/hbar - iL_t), L_t = sgn(t) eta ln(4E|t|/hbar), eta = m alpha/(hbar^2 k),
#  converges to Omega phi = int a(k) exp(-+i sigma0) sqrt(2/pi) F0(eta,kr) dk, and S = exp(2i sigma0).
# phi = int a(k) sqrt(2/pi) sin(kr) dk.  Internal units: length a_mu = hbar^2/(m|alpha|),
# time tau = m a_mu^2/hbar, so hbar = m = 1, alpha = -1, eta = -1/k, E = k^2/2.
# H is diagonalized on a Gauss-Lobatto spectral-element grid, independently of the Coulomb functions.
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.special import loggamma
from numpy.polynomial.legendre import Legendre

m = sc.m_e*sc.m_p/(sc.m_e+sc.m_p); alpha = -sc.e**2/(4*np.pi*sc.epsilon_0)
amu = sc.hbar**2/(m*abs(alpha)); tau = m*amu**2/sc.hbar; Eu = sc.hbar/tau
nm, fs = amu*1e9, tau*1e15
norm = np.linalg.norm

# spectral-element grid and Hamiltonian; elements of width 4 inside r = 72, where standing
# waves and products of waves must be integrated, and width 8 outside
p = 12; P = Legendre.basis(p)
x = np.concatenate(([-1.], np.sort(P.deriv().roots().real), [1.])); Px = P(x); wx = 2/(p*(p+1)*Px**2)
D = Px[:, None]/Px[None, :]/(x[:, None]-x[None, :]+np.eye(p+1))
np.fill_diagonal(D, 0); D[0, 0] = -p*(p+1)/4; D[p, p] = p*(p+1)/4
edges = np.concatenate(([0, 1, 2], np.arange(4, 72, 4), np.arange(72, 1201, 8))).astype(float)
n = p*(len(edges)-1)+1; K = np.zeros((n, n)); w = np.zeros(n); r = np.zeros(n)
for e in range(len(edges)-1):
    h = edges[e+1]-edges[e]; sl = slice(e*p, e*p+p+1)
    K[sl, sl] += (2/h)*(D.T*wx)@D; w[sl] += h/2*wx; r[sl] = edges[e]+h/2*(x+1)
r, w, K = r[1:-1], w[1:-1], K[1:-1, 1:-1]; sw = np.sqrt(w)
T = 0.5*K/np.outer(sw, sw); H = T+np.diag(-1/r)
ev, Q = np.linalg.eigh(H)
assert abs(ev[0]+0.5) < 1e-7 and abs(ev[1]+0.125) < 1e-7
mul = lambda A, z: A@z.real+1j*(A@z.imag)
evolve = lambda z, t, e=ev, V=Q: mul(V, np.exp(-1j*e*t)*mul(V.T, z))

# packet in k space
k0, dK, dk = 1.0, 0.1, 0.001
amp = lambda q: (2*np.pi*dK**2)**-0.25*np.exp(-(q-k0)**2/(4*dK**2))
k = np.arange(0.25, 1.75+dk/2, dk); a = amp(k); eta = -1/k
S = sw[:, None]*np.sqrt(2/np.pi)*np.sin(np.outer(r, k))*dk
kn = lambda f: np.sqrt(np.sum(abs(f)**2)*dk)
avg = lambda f: np.sum(a**2*f)*dk
d = lambda f: np.gradient(f, dk, edge_order=2)
L = lambda t: np.sign(t)*eta*np.log(2*k**2*abs(t))
sigma = lambda et: loggamma(1+1j*et).imag
W = lambda t: evolve(mul(S, a*np.exp(-0.5j*k**2*t)), -t)
WD = lambda t: evolve(mul(S, a*np.exp(-0.5j*k**2*t-1j*L(t))), -t)

# Hardy inequality, near-extremal trial f = q^s exp(-q), q = exp(y)
s = 0.55; y = np.linspace(-400, 5, 200001); base = np.exp((2*s-1)*y-2*np.exp(y))
hardy = base.sum()/(base*(s-np.exp(y))**2).sum(); assert 3.5 < hardy < 4

# free factorization M D F M against momentum-space evolution
t = 80.; near = r < 70; phi = S@a; out = r < 200
fac = -1j*(1j*t)**-0.5*np.exp(1j*r[out]**2/(2*t))*np.sqrt(2/np.pi)*(
    np.sin(np.outer(r[out], r[near])/t)@(sw[near]*phi[near]*np.exp(1j*r[near]**2/(2*t))))
assert norm(fac*sw[out]-mul(S, a*np.exp(-0.5j*k**2*t))[out]) < 1e-5

# Coulomb function from the integral representation, s = 1/(1+exp(-y))
yy = np.arange(-36, 36.001, 0.04); th = np.tanh(yy/2); wy = 0.04/(4*np.cosh(yy/2)**2)
def F0(et, rho):
    pre = np.exp(-np.pi*et/2-loggamma(1+1j*et).real)
    return pre*rho*(np.cos(et*yy-np.outer(rho, th))@wy)
for et, rho in [(-1, .7), (-1, 30.), (-3, 12.), (1.5, 9.), (-0.6, 110.)]:
    assert abs(F0(et, np.array([rho]))[0]-float(mp.coulombf(0, et, rho))) < 1e-7
for et in (-1., 1.):
    assert abs(float(mp.coulombf(0, et, 500))-np.sin(500-et*np.log(1000)+sigma(et))) < 2/500
kc = np.arange(0.25, 1.755, 0.01)
Fm = np.zeros((len(r), len(kc)))
for j, q in enumerate(kc): Fm[near, j] = sw[near]*np.sqrt(2/np.pi)*0.01*F0(-1/q, q*r[near])
bout = amp(kc)*np.exp(-1j*sigma(-1/kc)); Om = mul(Fm, bout)
assert abs(norm(Om)-1) < 1e-6
assert norm((mul(H, Om)-mul(Fm, bout*kc**2/2))[r < 60]) < 1e-4

print(f"m = {m:.6e} kg, alpha = {alpha:.6e} J m")
print(f"a_mu = {nm:.6f} nm, tau = {fs:.6f} fs")
print(f"k0 = {k0/nm:.4f} nm^-1, Delta k = {dK/nm:.4f} nm^-1, cuts {k[0]/nm:.3f}, {k[-1]/nm:.3f} nm^-1")
print(f"E0 = {Eu/2:.5e} J = {Eu/2/sc.e:.4f} eV, v0 = {amu/tau:.5e} m/s")
print(f"eta(k0) = {m*alpha/(sc.hbar**2*k0/amu):.4f}, <eta> = {avg(eta):.4f}, spread = {np.sqrt(avg(eta**2)-avg(eta)**2):.4f}")
print(f"cut amplitude/peak = {a[0]/a.max():.2e}, box = {edges[-1]*nm:.2f} nm, grid points = {len(r)}")
print(f"grid E(1s) = {ev[0]*Eu:.6e} J, E(2s) = {ev[1]*Eu:.6e} J")
print(f"Hardy ratio at s=0.55: {hardy:.4f} (bound 4); |Omega phi| = {norm(Om):.7f}")

times = [40., 80., 160., 320., 640.]
print("Cook integrand (fs^-1): t/fs, ordinary, Dollard, Dollard leading, Dollard bound")
for t in times:
    g = a*np.exp(-1j*L(t)); gt = g*np.exp(-0.5j*k**2*t)
    c0 = norm(mul(S, a*np.exp(-0.5j*k**2*t))/r)
    c = norm(-mul(S, gt)/r+mul(S, gt/(k*t)))
    lead = kn(d(g)/k**2-g/k**3)/t**2
    r3 = kn(d(d(d(g)))); bound = (2*r3+kn(d(d(g/k))))/(2*t**2)
    assert abs(norm((r**3*mul(S, g))[r < 100])/r3-1) < 2e-3 and c < bound
    if t >= 320:
        assert abs(c/lead-1) < 0.05 and abs(c0*t/np.sqrt(avg(1/k**2))-1) < 0.02
    print(f" {t*fs:7.3f} {c0/fs:.4e} {c/fs:.4e} {lead/fs:.4e} {bound/fs:.4e}")

wo = {t: W(t) for t in times}; wd = {t: WD(t) for t in times}
predD = lambda t: kn(d(a)/k**2-a/k**3-1j*a*(d(L(t))-eta/k)/k**2)/t
pred0 = lambda t: kn(d(a)/k**2-a/k**3+1j*a*eta/k**3)/t
print("Dollard error |WD phi - Omega phi|: t/fs, grid, predicted")
errs = [norm(wd[t]-Om) for t in times]
for t, er in zip(times, errs):
    if t >= 320: assert abs(er/predD(t)-1) < 0.08
    print(f" {t*fs:7.3f} {er:.5f} {predD(t):.5f}")
assert all(errs[i+1] < 0.65*errs[i] for i in range(4))
print("<Omega phi, W phi>: t/fs, modulus, phase/rad; predicted modulus, phase; L_t(k0)/rad")
for t in times:
    z = np.vdot(Om, wo[t]); zp = avg(np.exp(1j*L(t)))
    if t >= 160: assert abs(z-zp) < 1.3*pred0(t)
    print(f" {t*fs:7.3f} {abs(z):.4f} {np.angle(z):+.4f}; {abs(zp):.4f} {np.angle(zp):+.4f}; {-np.log(2*t):.4f}")
t = 640.; Lc = -np.log(2*kc**2*t)/kc
e0 = norm(wo[t]-mul(Fm, bout*np.exp(1j*Lc))); assert abs(e0/pred0(t)-1) < 0.08
print(f"|W phi - Omega e^(iL) phi| at {t*fs:.3f} fs: grid {e0:.5f}, predicted {pred0(t):.5f}")
plat = np.sqrt(2-2*avg(np.cos(eta*np.log(2))))
print(f"predicted plateau of |W(2t)phi - W(t)phi| = {plat:.5f}")
print("Cauchy distance t -> 2t: t/fs, ordinary, Dollard")
for t in times[:-1]:
    do, dd = norm(wo[2*t]-wo[t]), norm(wd[2*t]-wd[t])
    if t >= 160: assert abs(do-plat) < 1.3*(pred0(t)+pred0(2*t))
    print(f" {t*fs:7.3f} {do:.5f} {dd:.5f}")
assert dd < 0.03 and do > 0.6
bw = norm(mul(Q[:, ev < 0].T, wo[640.]))**2; assert bw < 1e-8
print(f"bound-state weight of W phi at {640*fs:.3f} fs = {bw:.1e}")
tv = np.sum(abs(d(a**2*k**2)))*dk
for lam in (1e5, 1e10, 1e30):
    z = abs(avg(np.exp(1j*eta*np.log(lam)))); assert z < tv/np.log(lam)
    print(f"|<exp(i eta ln lam)>| at lam = {lam:.0e}: {z:.3e}, bound {tv/np.log(lam):.3f}")

# logarithmic drift of the centroid under the exact evolution
cen = lambda t: np.sum(r*abs(evolve(Om, t))**2)-avg(k)*t
dr, drp = cen(640.)-cen(320.), -avg(eta/k)*np.log(2); assert abs(dr-drp) < 0.04
print(f"drift of <r>-<v>t, {320*fs:.3f} -> {640*fs:.3f} fs: grid {dr*nm:.5f} nm, predicted {drp*nm:.5f} nm")

# S matrix from both time directions
Sg, Sp = np.vdot(wd[640.], WD(-640.)), avg(np.exp(2j*sigma(eta)))
assert abs(Sg-Sp) < 2.2*predD(640.)
print(f"sigma0(k0) = {sigma(-1.):.5f} rad")
print(f"<S> grid: modulus {abs(Sg):.4f}, phase {np.angle(Sg):.4f} rad")
print(f"<exp(2i sigma0)>: modulus {abs(Sp):.4f}, phase {np.angle(Sp):.4f} rad")

# control: screened potential, ordinary operator converges
Ds = 2.; nb = int(np.sum(r < 600-1e-9))
ey, Qy = np.linalg.eigh(T[:nb, :nb]+np.diag(-np.exp(-r[:nb]/Ds)/r[:nb]))
Wy = lambda t: evolve(mul(S[:nb], a*np.exp(-0.5j*k**2*t)), -t, ey, Qy)
dy = norm(Wy(320.)-Wy(160.)); assert dy < 1e-4 and norm(Wy(160.)-phi[:nb]) > 0.1
print(f"Yukawa range {Ds*nm:.4f} nm: |W(2t)phi - W(t)phi| at t = {160*fs:.3f} fs = {dy:.1e}")
print("OK")
```

Output:

```
m = 9.104425e-31 kg, alpha = -2.307078e-28 J m
a_mu = 0.052947 nm, tau = 0.024202 fs
k0 = 18.8870 nm^-1, Delta k = 1.8887 nm^-1, cuts 4.722, 33.052 nm^-1
E0 = 2.17869e-18 J = 13.5983 eV, v0 = 2.18769e+06 m/s
eta(k0) = -1.0000, <eta> = -1.0103, spread = 0.1043
cut amplitude/peak = 7.81e-07, box = 63.54 nm, grid points = 1931
grid E(1s) = -2.178686e-18 J, E(2s) = -5.446715e-19 J
Hardy ratio at s=0.55: 3.6364 (bound 4); |Omega phi| = 1.0000000
Cook integrand (fs^-1): t/fs, ordinary, Dollard, Dollard leading, Dollard bound
   0.968 1.0780e+00 1.3980e-01 1.5548e-01 1.7193e+01
   1.936 5.2796e-01 3.8027e-02 4.1584e-02 4.9446e+00
   3.872 2.6271e-01 1.0589e-02 1.1201e-02 1.4334e+00
   7.745 1.3120e-01 2.9306e-03 3.0267e-03 4.1681e-01
  15.489 6.5580e-02 8.0389e-04 8.1834e-04 1.2123e-01
Dollard error |WD phi - Omega phi|: t/fs, grid, predicted
   0.968 0.15364 0.16633
   1.936 0.08539 0.08977
   3.872 0.04716 0.04854
   7.745 0.02582 0.02624
  15.489 0.01404 0.01416
<Omega phi, W phi>: t/fs, modulus, phase/rad; predicted modulus, phase; L_t(k0)/rad
   0.968 0.9581 +1.8379; 0.9714 +1.8881; -4.3820
   1.936 0.9463 +1.1575; 0.9522 +1.1891; -5.0752
   3.872 0.9256 +0.4725; 0.9288 +0.4910; -5.7683
   7.745 0.8995 -0.2164; 0.9013 -0.2059; -6.4615
  15.489 0.8694 -0.9073; 0.8705 -0.9015; -7.1546
|W phi - Omega e^(iL) phi| at 15.489 fs: grid 0.00862, predicted 0.00864
predicted plateau of |W(2t)phi - W(t)phi| = 0.68894
Cauchy distance t -> 2t: t/fs, ordinary, Dollard
   0.968 0.69819 0.06974
   1.936 0.69131 0.03860
   3.872 0.68959 0.02146
   7.745 0.68914 0.01183
bound-state weight of W phi at 15.489 fs = 1.0e-15
|<exp(i eta ln lam)>| at lam = 1e+05: 5.164e-01, bound 0.707
|<exp(i eta ln lam)>| at lam = 1e+10: 1.056e-01, bound 0.353
|<exp(i eta ln lam)>| at lam = 1e+30: 9.842e-06, bound 0.118
drift of <r>-<v>t, 7.745 -> 15.489 fs: grid 0.03728 nm, predicted 0.03786 nm
sigma0(k0) = 0.30164 rad
<S> grid: modulus 0.9998, phase 0.6132 rad
<exp(2i sigma0)>: modulus 0.9996, phase 0.5928 rad
Yukawa range 0.1059 nm: |W(2t)phi - W(t)phi| at t = 3.872 fs = 9.3e-07
OK
```
